# Band bending and depletion width from core-level spectra at several photon energies: test program

```python
"""Joint core-level fit of band bending and depletion width (diamond, C 1s).

Result under test: for binding energy E_b + phi*(1-z/W)^2 in a depletion layer,
the centroid is E_b + phi*g(W/lam) + recoil, with
g(u) = 1 - 2/u + 2*(1-exp(-u))/u^2.
One centroid leaves a curve of exact (phi, W) solutions. Three centroids at
different attenuation lengths lam fix phi, W and E_b; a joint fit of the spectra
recovers them with the covariance given by its Jacobian.
phi: band bending (eV), W: depletion width (nm), E_b: bulk binding energy (eV),
lam: attenuation length (nm). Spectra are synthetic, with Poisson noise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, least_squares
from scipy.special import voigt_profile
from scipy.stats import poisson

# Chosen example parameters, in the rough regime of boron-doped diamond
PHI, WIDTH, E_BULK = 1.0, 5.0, 284.5
PHOTON = np.array([800.0, 2500.0, 6000.0])
LAM_1KEV, LAM_POWER = 2.0, 0.78
EPS_R, GAP, ACCEPTOR_LEVEL, HOLE_MASS = 5.7, 5.5, 0.37, 0.8
TEMPERATURE, COMPENSATION = 300.0, 0.10
SIGMA_INSTRUMENT, PHONON = 0.25, 0.12
AREA, BACKGROUND, STEP = 1.0e6, 2000.0, 0.1
LAYER_DEPTH, LAYER_SHIFT, LIFETIME_HWHM = 0.089, 1.0, 0.05

KT = const.k * TEMPERATURE / const.e
KINETIC = PHOTON - E_BULK
MC2 = const.m_e * const.c**2 / const.e
ATOM_MC2 = 12.011 * const.atomic_mass * const.c**2 / const.e
RECOIL = (KINETIC * (KINETIC + 2 * MC2) + PHOTON**2) / (2 * ATOM_MC2)
LAM = LAM_1KEV * (KINETIC / 1000.0)**LAM_POWER
SIGMA = np.sqrt(SIGMA_INSTRUMENT**2 + RECOIL * PHONON)
ENERGY = np.arange(282.5, 289.0 + STEP / 2, STEP)
TRUTH = np.r_[PHI, WIDTH, E_BULK, SIGMA]


def g(u):
    return 1 - 2 / u - 2 * np.expm1(-u) / u**2


def g_log_derivative_term(u):
    """u * dg/du in closed form."""
    return 2 * (1 + np.exp(-u)) / u + 4 * np.expm1(-u) / u**2


def g_by_quadrature(width, lam):
    top = min(width, 40 * lam)
    return quad(lambda z: np.exp(-z / lam) / lam * (1 - z / width)**2,
                0, top, epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def gaussian(x, sigma):
    return np.exp(-0.5 * (x / sigma)**2) / (sigma * np.sqrt(2 * np.pi))


roots, root_weights = np.polynomial.legendre.leggauss(24)
T_NODE, T_WEIGHT = (roots + 1) / 2, root_weights / 2


def line(phi, width, e_bulk, sigma, lam, shift):
    """Normalized spectrum: depletion layer by quadrature plus flat bulk."""
    u = width / lam
    weight = T_WEIGHT * u * np.exp(-u * T_NODE)
    centre = e_bulk + shift + phi * (1 - T_NODE)**2
    layer = gaussian(ENERGY[:, None] - centre, sigma) @ weight
    return layer + np.exp(-u) * gaussian(ENERGY - e_bulk - shift, sigma)


def residual(p, counts, lams, shifts):
    """Weighted residual after linear elimination of area and background."""
    out = []
    for k, n in enumerate(counts):
        w = 1 / np.sqrt(np.maximum(n, 1.0))
        shape = line(p[0], p[1], p[2], p[3 + k], lams[k], shifts[k])
        basis = np.column_stack([shape * w, w])
        coef = np.linalg.lstsq(basis, n * w, rcond=None)[0]
        out.append(basis @ coef - n * w)
    return np.concatenate(out)


def fit(counts, start, lams=LAM, shifts=RECOIL):
    m = len(counts)
    low = np.r_[0.01, 0.3, 282.0, np.full(m, 0.05)]
    high = np.r_[6.0, 60.0, 287.0, np.full(m, 2.0)]
    return least_squares(residual, start, bounds=(low, high),
                         x_scale=np.r_[1, 5, 0.3, np.full(m, 0.3)],
                         args=(counts, lams, shifts),
                         xtol=1e-10, ftol=1e-11, gtol=1e-10)


def covariance(result):
    return np.linalg.inv(result.jac.T @ result.jac)


def ratio_of_width(width):
    a = g(width / LAM)
    return (a[0] - a[1]) / (a[1] - a[2])


def centroids(counts):
    c = []
    for n in counts:
        base = np.mean(np.r_[n[:5], n[-5:]])
        c.append(np.sum((n - base) * ENERGY) / np.sum(n - base))
    return np.array(c)


def centroid_route(counts):
    """phi, W, E_b from three centroids; nan if the model is rejected."""
    c = centroids(counts) - RECOIL
    ratio = (c[0] - c[1]) / (c[1] - c[2])
    if not ratio_of_width(500.0) < ratio < ratio_of_width(0.05):
        return np.full(3, np.nan)
    width = brentq(lambda w: ratio_of_width(w) - ratio, 0.05, 500.0)
    a = g(width / LAM)
    phi = (c[0] - c[2]) / (a[0] - a[2])
    return np.array([phi, width, c[0] - phi * a[0]])


# --- Centroid formula, from the depth integral and from the spectrum ---
for k in range(3):
    direct = g_by_quadrature(WIDTH, LAM[k])
    assert abs(direct - g(WIDTH / LAM[k])) < 1e-9
    s = line(*TRUTH[:3], SIGMA[k], LAM[k], RECOIL[k])
    mean = np.sum(s * ENERGY) / np.sum(s)
    assert abs(mean - (E_BULK + RECOIL[k] + PHI * direct)) < 1e-5

# --- Recoil: momentum kick on a cold harmonic oscillator ---
levels = 90
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
kick = expm(1j * np.sqrt(RECOIL[2] / PHONON) * (lower + lower.T))
prob = np.abs(kick[:, 0])**2
loss = PHONON * np.arange(levels)
mean_loss = prob @ loss
var_loss = prob @ loss**2 - mean_loss**2
assert abs(mean_loss - RECOIL[2]) < 1e-8
assert abs(var_loss - RECOIL[2] * PHONON) < 1e-8
assert np.allclose(prob[:20], poisson.pmf(np.arange(20), RECOIL[2] / PHONON),
                   atol=1e-9)

# --- Uniqueness: falling log slope, falling ratio, and its two limits ---
log_k = np.log(g_log_derivative_term(np.exp(np.arange(-3, 5, 0.2))))
assert np.all(np.diff(log_k, 2) < 0)
trial_widths = np.geomspace(0.02, 2000.0, 30)
trial_ratio = []
for w in trial_widths:
    a = [g_by_quadrature(w, x) for x in LAM]
    trial_ratio.append((a[0] - a[1]) / (a[1] - a[2]))
assert np.all(np.diff(trial_ratio) < 0)
ratio_thin = (1 / LAM[0] - 1 / LAM[1]) / (1 / LAM[1] - 1 / LAM[2])
ratio_thick = (LAM[1] - LAM[0]) / (LAM[2] - LAM[1])
assert abs(trial_ratio[0] / ratio_thin - 1) < 0.01
assert abs(trial_ratio[-1] / ratio_thick - 1) < 0.01
two_ratio = [g_by_quadrature(w, LAM[0]) / g_by_quadrature(w, LAM[1])
             for w in trial_widths]
assert np.all(np.diff(two_ratio) < 0)

# --- One centroid, bulk energy known: many exact solutions ---
offset = PHI * g_by_quadrature(WIDTH, LAM[1])
family = []
for start_width in (2.0, 5.0, 10.0, 20.0):
    r = least_squares(
        lambda p: [p[0] * g_by_quadrature(p[1], LAM[1]) - offset],
        [0.5, start_width], bounds=([0.01, 0.3], [10, 60]),
        xtol=1e-13, ftol=1e-13, gtol=1e-13)
    assert abs(r.fun[0]) < 1e-6
    family.append(r.x)
family = np.array(family)
assert np.ptp(family[:, 1]) > 5
u_mid = WIDTH / LAM[1]
tangent = -g_log_derivative_term(u_mid) / g(u_mid)
dlog = 1e-3
numeric_tangent = -(np.log(g_by_quadrature(WIDTH * np.exp(dlog), LAM[1]))
                    - np.log(g_by_quadrature(WIDTH * np.exp(-dlog), LAM[1]))
                    ) / (2 * dlog)
assert abs(tangent - numeric_tangent) < 1e-5
phi_scan = np.geomspace(0.01, 5, 60)
known_doping = [p * g_by_quadrature(WIDTH * np.sqrt(p / PHI), LAM[1])
                for p in phi_scan]
assert np.all(np.diff(known_doping) > 0)
phi_doping = brentq(lambda p: p * g_by_quadrature(
    WIDTH * np.sqrt(p / PHI), LAM[1]) - offset, 0.01, 5)

# --- Joint fit of noisy spectra, and a noise ensemble ---
expected = [AREA * STEP * line(*TRUTH[:3], SIGMA[k], LAM[k], RECOIL[k])
            + BACKGROUND for k in range(3)]
rng = np.random.default_rng(12345)
observed = [rng.poisson(n).astype(float) for n in expected]
first_guess = centroid_route(observed)
assert np.all(np.isfinite(first_guess))
joint = fit(observed, np.r_[first_guess, 0.3, 0.3, 0.3])
cov = covariance(joint)
error = np.sqrt(np.diag(cov))
dof = 3 * len(ENERGY) - 12
chi2 = 2 * joint.cost / dof
assert np.all(np.abs(joint.x - TRUTH) < 4.5 * error)
assert 0.55 < chi2 < 1.5

exact_fit = fit(expected, TRUTH)
predicted = np.sqrt(np.diag(covariance(exact_fit)))
ensemble = np.array([fit([rng.poisson(n).astype(float) for n in expected],
                         TRUTH).x for _ in range(150)])
spread = ensemble.std(axis=0, ddof=1)
assert np.all(np.abs(spread[:3] / predicted[:3] - 1) < 0.3)
assert np.all(np.abs(ensemble.mean(axis=0) - TRUTH)[:3] < 0.7 * predicted[:3])

single_errors = []
for k in range(3):
    r = fit([expected[k]], np.r_[TRUTH[:3], SIGMA[k]],
            LAM[k:k + 1], RECOIL[k:k + 1])
    single_errors.append(np.sqrt(np.diag(covariance(r)))[:2])

# --- Errors in the attenuation lengths ---
away = TRUTH * np.r_[0.9, 1.1, 1.0, 1.1, 1.1, 1.1]
scaled = fit(expected, away, lams=1.1 * LAM)
assert abs(scaled.x[0] - PHI) < 1e-3
assert abs(scaled.x[1] - 1.1 * WIDTH) < 5e-3
other_power = fit(expected, away, lams=LAM_1KEV * (KINETIC / 1000)**0.70)

# --- Effects left out of the fit model ---
curvature = 2 * PHI / WIDTH**2
density_m3 = curvature * 1e18 * const.epsilon_0 * EPS_R / const.e
acceptors = density_m3 / (1 - COMPENSATION)
occupancy_ratio = (1 - COMPENSATION) / COMPENSATION
charge_scale = curvature / (1 - COMPENSATION)


def charge_integral(s):
    return (KT * (np.logaddexp(s / KT, np.log(occupancy_ratio))
                  - np.log(1 + occupancy_ratio)) - COMPENSATION * s)


log_depth = np.linspace(0, 12, 6000)
s_grid = PHI * np.exp(-log_depth)
z_grid = cumulative_trapezoid(
    s_grid / np.sqrt(2 * charge_scale * charge_integral(s_grid)),
    log_depth, initial=0)
poisson_run = solve_ivp(
    lambda z, y: [y[1], charge_scale * (
        1 / (1 + occupancy_ratio * np.exp(-y[0] / KT)) - COMPENSATION)],
    (0, 4), [PHI, -np.sqrt(2 * charge_scale * charge_integral(PHI))],
    rtol=1e-10, atol=1e-12, t_eval=[1, 2, 3, 4])
assert np.allclose(poisson_run.y[0], np.interp([1, 2, 3, 4], z_grid, s_grid),
                   atol=1e-4)

coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * 1e9
charged = acceptors * (1 + COMPENSATION) * 1e-27
disorder = coulomb * np.sqrt(4 * np.pi * charged * WIDTH / 2)


def rich_spectrum(k, effects):
    """Equal-probability emission depths, with the named extra effects.

    The 1500 depths sample the thin shifted layer coarsely: with that layer
    alone, the centroid results are off by about 0.003 eV and 0.03 nm.
    """
    z = -LAM[k] * np.log(1 - (np.arange(1500) + 0.5) / 1500)
    inside = np.clip(1 - z / WIDTH, 0, None)
    bend = PHI * inside**2
    if "edge" in effects:
        bend = np.interp(z, z_grid, s_grid)
    centre = E_BULK + bend
    if "layer" in effects:
        centre = centre + LAYER_SHIFT * (z < LAYER_DEPTH)
    variance = np.full(z.size, SIGMA_INSTRUMENT**2)
    if "disorder" in effects:
        variance = variance + disorder**2 * inside
    if "phonons" in effects:
        n = np.arange(15)
        losses, weights = n * PHONON, poisson.pmf(n, RECOIL[k] / PHONON)
    else:
        losses, weights = [RECOIL[k]], [1.0]
        variance = variance + RECOIL[k] * PHONON
    width = np.sqrt(variance)
    total = np.zeros(ENERGY.size)
    for shift, weight in zip(losses, weights):
        x = ENERGY[:, None] - centre - shift
        if "lifetime" in effects:
            shape = voigt_profile(x, width, LIFETIME_HWHM)
        else:
            shape = gaussian(x, width)
        total += weight * shape.mean(axis=1)
    return AREA * STEP * total + BACKGROUND


for k in range(3):
    plain = rich_spectrum(k, ())
    assert np.max(np.abs(plain - expected[k])) < 2e-3 * np.max(expected[k])

cases = [("thermal edge", ("edge",)), ("phonon losses", ("phonons",)),
         ("dopant disorder", ("disorder",)), ("shifted layer", ("layer",)),
         ("lifetime", ("lifetime",)),
         ("all five", ("edge", "phonons", "disorder", "layer", "lifetime"))]
stress = []
for name, effects in cases:
    data = [rich_spectrum(k, effects) for k in range(3)]
    by_centroid = centroid_route(data)
    r = fit(data, TRUTH)
    stress.append((name, by_centroid, r.x, 2 * r.cost / dof))
for index in (1, 2):
    assert abs(stress[index][1][0] - PHI) < 0.01
    assert abs(stress[index][1][1] - WIDTH) < 0.1

raw = centroids(expected)
raw_ratio = (raw[0] - raw[1]) / (raw[1] - raw[2])
assert not ratio_thick < raw_ratio < ratio_thin

band_density = 2 * (2 * np.pi * HOLE_MASS * const.m_e * const.k * TEMPERATURE
                    / const.h**2)**1.5
holes = band_density / 4 * np.exp(-ACCEPTOR_LEVEL / KT) * occupancy_ratio
fermi_surface = KT * np.log(band_density / holes) + PHI
assert fermi_surface < GAP

# --- Numbers for the text ---
print(f"Input: phi {PHI:.2f} eV, W {WIDTH:.2f} nm, E_b {E_BULK:.2f} eV")
print(f"Input: lam(1 keV) {LAM_1KEV:.2f} nm, power {LAM_POWER:.2f}")
print(f"Input: eps_r {EPS_R}, gap {GAP} eV, T {TEMPERATURE:.0f} K,"
      f" compensation {COMPENSATION:.2f}")
print(f"Input: instrument sigma {SIGMA_INSTRUMENT} eV, phonon {PHONON} eV")
print(f"Input: line area {AREA:.0f} counts, background {BACKGROUND:.0f}"
      f" counts/point, step {STEP} eV")
print(f"Window {ENERGY[0]:.1f} to {ENERGY[-1]:.1f} eV, {len(ENERGY)} points")
for k in range(3):
    print(f"hv {PHOTON[k]:.0f} eV: Ek {KINETIC[k]:.1f} eV, lam {LAM[k]:.3f} nm,"
          f" u {WIDTH/LAM[k]:.3f}, g {g(WIDTH/LAM[k]):.4f}")
    print(f"  recoil {RECOIL[k]:.4f} eV, sigma {SIGMA[k]:.4f} eV,"
          f" centroid {E_BULK+RECOIL[k]+PHI*g(WIDTH/LAM[k]):.4f} eV")
print(f"Net acceptor density {density_m3*1e-6:.3e} cm^-3")
print(f"Centroid ratio R: {ratio_of_width(WIDTH):.4f};"
      f" allowed {ratio_thick:.4f} to {ratio_thin:.4f}")
print(f"R if recoil is not subtracted: {raw_ratio:.3f}")
print(f"One centroid at 2500 eV: offset from bulk {offset:.4f} eV")
for p, w in family:
    print(f"  exact solution phi {p:.4f} eV, W {w:.3f} nm; offsets at"
          f" 800/6000 eV: {p*g(w/LAM[0]):.4f}/{p*g(w/LAM[2]):.4f} eV")
print(f"Degeneracy slope dln(phi)/dln(W) at true W: {tangent:.4f}")
print(f"One centroid with density known: phi {phi_doping:.4f} eV")
print(f"Centroid start: phi {first_guess[0]:.4f} eV, W {first_guess[1]:.3f} nm,"
      f" E_b {first_guess[2]:.4f} eV")
print(f"Joint fit: phi {joint.x[0]:.4f} +- {error[0]:.4f} eV")
print(f"Joint fit: W {joint.x[1]:.3f} +- {error[1]:.3f} nm")
print(f"Joint fit: E_b {joint.x[2]:.4f} +- {error[2]:.4f} eV")
print(f"Joint fit: chi2/dof {chi2:.3f}, dof {dof},"
      f" corr(phi,W) {cov[0,1]/(error[0]*error[1]):.3f}")
fit_density = density_m3 * 1e-6 * joint.x[0] / PHI * (WIDTH / joint.x[1])**2
gradient = np.array([1 / joint.x[0], -2 / joint.x[1]])
density_error = fit_density * np.sqrt(gradient @ cov[:2, :2] @ gradient)
print(f"Fitted net density {fit_density:.3e} +- {density_error:.1e} cm^-3")
print(f"150 noise draws: spread phi {spread[0]:.4f} eV, W {spread[1]:.4f} nm;"
      f" predicted {predicted[0]:.4f}, {predicted[1]:.4f}")
for k in range(3):
    print(f"Single spectrum {PHOTON[k]:.0f} eV, formal errors: phi"
          f" {single_errors[k][0]:.4f} eV, W {single_errors[k][1]:.3f} nm")
print(f"All lam +10%: phi {scaled.x[0]:.4f} eV, W {scaled.x[1]:.3f} nm")
print(f"Joint fit, lam power 0.70: phi {other_power.x[0]:.4f} eV,"
      f" W {other_power.x[1]:.3f} nm")
print(f"Disorder sigma estimate {disorder:.3f} eV; layer {LAYER_DEPTH} nm,"
      f" shift {LAYER_SHIFT} eV; lifetime HWHM {LIFETIME_HWHM} eV")
print("Neglected effects (phi eV, W nm); nan means centroid model rejected:")
for name, c, x, misfit in stress:
    print(f"  {name}: centroids {c[0]:.3f}, {c[1]:.2f}; fit {x[0]:.3f},"
          f" {x[1]:.2f}; added chi2/dof {misfit:.2f}")
print(f"Surface field {2*PHI/WIDTH*10:.2f} MV/cm")
print(f"Bulk hole density {holes*1e-6:.2e} cm^-3 (hole mass {HOLE_MASS},"
      f" level {ACCEPTOR_LEVEL} eV)")
print(f"Surface Fermi level above valence edge {fermi_surface:.3f} eV")
print("checks complete")
```

Running it gives:

```
Input: phi 1.00 eV, W 5.00 nm, E_b 284.50 eV
Input: lam(1 keV) 2.00 nm, power 0.78
Input: eps_r 5.7, gap 5.5 eV, T 300 K, compensation 0.10
Input: instrument sigma 0.25 eV, phonon 0.12 eV
Input: line area 1000000 counts, background 2000 counts/point, step 0.1 eV
Window 282.5 to 289.0 eV, 66 points
hv 800 eV: Ek 515.5 eV, lam 1.193 nm, u 4.192, g 0.6350
  recoil 0.0236 eV, sigma 0.2556 eV, centroid 285.1586 eV
hv 2500 eV: Ek 2215.5 eV, lam 3.720 nm, u 1.344, g 0.3304
  recoil 0.1017 eV, sigma 0.2733 eV, centroid 284.9321 eV
hv 6000 eV: Ek 5715.5 eV, lam 7.790 nm, u 0.642, g 0.1836
  recoil 0.2641 eV, sigma 0.3069 eV, centroid 284.9477 eV
Net acceptor density 2.520e+19 cm^-3
Centroid ratio R: 2.0748; allowed 0.6208 to 4.0543
R if recoil is not subtracted: -14.494
One centroid at 2500 eV: offset from bulk 0.3304 eV
  exact solution phi 1.3982 eV, W 3.233 nm; offsets at 800/6000 eV: 0.7218/0.1749 eV
  exact solution phi 0.5946 eV, W 11.619 nm; offsets at 800/6000 eV: 0.4850/0.2116 eV
  exact solution phi 0.6421 eV, W 10.020 nm; offsets at 800/6000 eV: 0.5074/0.2055 eV
  exact solution phi 0.5297 eV, W 14.940 nm; offsets at 800/6000 eV: 0.4518/0.2230 eV
Degeneracy slope dln(phi)/dln(W) at true W: -0.7243
One centroid with density known: phi 1.0000 eV
Centroid start: phi 0.9967 eV, W 5.155 nm, E_b 284.4944 eV
Joint fit: phi 1.0004 +- 0.0008 eV
Joint fit: W 5.005 +- 0.013 nm
Joint fit: E_b 284.5000 +- 0.0006 eV
Joint fit: chi2/dof 0.866, dof 186, corr(phi,W) -0.206
Fitted net density 2.516e+19 +- 1.3e+17 cm^-3
150 noise draws: spread phi 0.0007 eV, W 0.0140 nm; predicted 0.0008, 0.0126
Single spectrum 800 eV, formal errors: phi 0.0029 eV, W 0.031 nm
Single spectrum 2500 eV, formal errors: phi 0.0015 eV, W 0.020 nm
Single spectrum 6000 eV, formal errors: phi 0.0022 eV, W 0.037 nm
All lam +10%: phi 1.0000 eV, W 5.500 nm
Joint fit, lam power 0.70: phi 1.0253 eV, W 5.046 nm
Disorder sigma estimate 0.249 eV; layer 0.089 nm, shift 1.0 eV; lifetime HWHM 0.05 eV
Neglected effects (phi eV, W nm); nan means centroid model rejected:
  thermal edge: centroids 0.973, 5.57; fit 0.976, 5.25; added chi2/dof 1.07
  phonon losses: centroids 1.000, 5.00; fit 1.006, 5.09; added chi2/dof 2.83
  dopant disorder: centroids 1.000, 5.00; fit 1.065, 4.06; added chi2/dof 30.55
  shifted layer: centroids 1.179, 4.32; fit 0.964, 4.95; added chi2/dof 340.39
  lifetime: centroids 1.009, 4.91; fit 1.001, 4.94; added chi2/dof 29.36
  all five: centroids 1.149, 4.72; fit 1.044, 4.16; added chi2/dof 302.79
Surface field 4.00 MV/cm
Bulk hole density 2.46e+13 cm^-3 (hole mass 0.8, level 0.37 eV)
Surface Fermi level above valence edge 1.349 eV
checks complete
```
